\section*{How does the one-step error of St\"ormer--Verlet respond when I change the step, the isotope, the energy or the turning point?}

\subsection*{Question}

I integrate the bond length of a Morse model of H$_2$ without rotation. The coordinate is $x=r-r_e$, the potential is $V(x)=D(1-e^{-\beta x})^2$, and the reduced mass is $\mu=m/2$ with an atomic mass $m=1.008$ amu. The well depth $D=4.5$ eV and the steepness $\beta=2$ \AA$^{-1}$ are assumed values. The vibrational energy is $E=0.5$ eV above the bottom of the well, and the step is $h=0.2$ fs. I use
\begin{equation}
x_{n+1}=2x_n-x_{n-1}+h^2a_n ,\qquad v_n=\frac{x_{n+1}-x_{n-1}}{2h}.
\label{eq:verlet}
\end{equation}

My concern is the inner turning point, where the atoms are pushed apart hardest. Starting from this setting, I want to change one thing at a time:
\begin{enumerate}
\item double the step to 0.4 fs;
\item replace both atoms by deuterium, $m=2.014$ amu;
\item steepen the potential to an assumed $\beta=2.2$ \AA$^{-1}$;
\item raise the energy to 2 eV;
\item look at the outer turning point instead of the inner one;
\item look at the velocity one step after the turn instead of at the turn.
\end{enumerate}
Can the sign and size of each effect be predicted before running anything?

\subsection*{Answer}

Yes. The position error is the difference between an acceleration averaged over a short time window and its value at the centre of that window. This picture gives the signs, and a Taylor expansion gives the sizes.

\subsubsection*{The error as an average minus a central value}

Let $x(t)$ be the exact trajectory, $v=\dot x$ and $a=\ddot x$. I define the local truncation error as \emph{exact minus predicted}, with exact positions inserted on the right-hand side of the recursion:
\begin{equation}
\tau=x(t+h)-\left[2x(t)-x(t-h)+h^2a(t)\right].
\label{eq:def}
\end{equation}
A negative $\tau$ therefore means that the recursion predicts too large a bond length. This is the error of a single application, not the error accumulated over a run.

Taylor's theorem with integral remainder gives
\begin{equation}
x(t\pm h)=x(t)\pm h\,v(t)+\int_0^h (h-s)\,a(t\pm s)\,ds .
\end{equation}
Adding the two signs cancels the velocity. Since $\int_0^h(h-s)\,ds=h^2/2$, the term $h^2a(t)$ can be moved under the integral:
\begin{equation}
\tau=\int_0^h (h-s)\left[a(t+s)+a(t-s)-2a(t)\right]ds .
\label{eq:window}
\end{equation}
The true motion feels a weighted average of the acceleration between $t-h$ and $t+h$, while the recursion uses the central value. If $a$ has a maximum at $t$, the central value is too large and $\tau<0$. If $a$ has a minimum there, $\tau>0$.

The Morse trajectory below its dissociation energy is smooth, so the bracket equals $s^2\ddot a(t)+O(s^4)$. With $\int_0^h(h-s)s^2\,ds=h^4/12$,
\begin{equation}
\tau=\frac{h^4}{12}\frac{d^4x}{dt^4}+O(h^6).
\label{eq:tau}
\end{equation}
Subtracting the two Taylor expansions instead of adding them gives the velocity error, again with exact positions inserted:
\begin{equation}
\delta v=\frac{x(t+h)-x(t-h)}{2h}-v(t)=\frac{h^2}{6}\frac{d^3x}{dt^3}+O(h^4).
\label{eq:vel}
\end{equation}
This too is an average minus a central value, because the difference quotient is the mean of $v$ over the window.

\subsubsection*{What the turning point does to the derivatives}

Write the acceleration as a function of position, $f(x)=-V'(x)/\mu$. The chain rule gives
\begin{equation}
\frac{d^3x}{dt^3}=f'v,\qquad \frac{d^4x}{dt^4}=f''v^2+f'f .
\label{eq:chain}
\end{equation}
At a turning point $v=0$, so the fourth derivative reduces to $f'f$: the local acceleration times its slope.

For the Morse potential, set $y=e^{-\beta x}$ and $\omega=\beta\sqrt{2D/\mu}$, the angular frequency of small vibrations. Then
\begin{equation}
f=\frac{\omega^2}{\beta}\,y(y-1),\qquad f'=-\omega^2y(2y-1),\qquad f''=\omega^2\beta\,y(4y-1).
\end{equation}
The condition $V=E$ gives $y=1+q$, with $q=+\sqrt{E/D}$ at the inner and $q=-\sqrt{E/D}$ at the outer turning point. Inserting this into \eqref{eq:tau} yields
\begin{equation}
\tau\simeq-\frac{(\omega h)^4}{12\,\beta}\;q\,(1+q)^2(1+2q).
\label{eq:master}
\end{equation}
The symbol $\simeq$ denotes the leading term in $h$. One formula covers both ends of the vibration.

There is also a closed form to test it against. For $0<E<D$, and with time counted from the turning point, the exact motion is
\begin{equation}
x(t)=\frac1\beta\ln\frac{1-q\cos\!\left(\omega t\sqrt{1-q^2}\right)}{1-q^2}.
\label{eq:exact}
\end{equation}
It is even in $t$, so $x(h)=x(-h)$, and definition \eqref{eq:def} becomes
\begin{equation}
\tau=\frac1\beta\left[2\ln\frac{1-q\cos\!\left(\omega h\sqrt{1-q^2}\right)}{1-q}-(\omega h)^2q(1+q)\right].
\label{eq:full}
\end{equation}
Below, ``leading'' refers to \eqref{eq:master} and ``full'' to \eqref{eq:full}.

\subsubsection*{The starting point}

Here $\omega=0.830$ fs$^{-1}$, $\omega h=0.166$ and $q=1/3$. The inner turning point lies at $x=-0.144$ \AA, where the acceleration is 0.153 \AA\,fs$^{-2}$, directed outward.

The sign follows without a calculation. The function $y(y-1)$ grows with $y$ for $y>1/2$ and is negative for $0<y<1/2$. The inner turning point has the largest $y$ of the whole orbit, so the outward acceleration peaks there. The recursion applies this peak value to the entire window and sends the atoms too far apart. Hence $\tau<0$.

The leading term is $-3.13$ fm and the full error is $-3.11$ fm. The leading term is larger in magnitude by 0.52\%. Relative to the acceleration term $h^2a$, the leading error is
\begin{equation}
\frac{\tau}{h^2a}\simeq\frac{h^2f'}{12}=-\frac{(\omega h)^2}{12}(1+q)(1+2q),
\end{equation}
which is $-0.511$\% here.

\subsubsection*{1. Double the step}

\textbf{Reasoning.} The acceleration still peaks at the centre of the window, so the sign stays negative. Doubling the window multiplies the drop of the acceleration at its edges by four to leading order. The weight $\int_0^h(h-s)\,ds$ also grows by four. The error should grow 16-fold.

\textbf{Calculation.} The full error becomes $-49.0$ fm, a factor of 15.8. The shortfall from 16 comes from the next term of the expansion. Two more time derivatives of \eqref{eq:chain}, taken at $v=0$, give
\begin{equation}
\tau=\frac{h^4}{12}ff'+\frac{h^6}{360}\left(3f''f^2+f f'^2\right)+O(h^8).
\label{eq:six}
\end{equation}
At the inner turning point $f$ and $f''$ are positive and $f'$ is negative. The second term thus opposes the first, and its share grows with $h^2$.

\subsubsection*{2. Replace hydrogen by deuterium}

\textbf{Reasoning.} I keep the same potential and the same energy $E$, so the turning point does not move. The force and the curvature of the potential there are unchanged, but each is divided by the reduced mass in $f'f$. Twice the mass should leave about a quarter of the error, with the same sign.

\textbf{Calculation.} The leading factor is $(m_{\mathrm H}/m_{\mathrm D})^2=0.250$. The full error is $-0.781$ fm, a factor of 0.251.

A stronger statement follows from \eqref{eq:full}. Mass and step enter through the product $\omega h$, which is proportional to $h/\sqrt\mu$. The deuterium model therefore has the same full error as the hydrogen model if its step is stretched by $\sqrt{m_{\mathrm D}/m_{\mathrm H}}$, that is, to 0.283 fs.

\subsubsection*{3. Steepen the potential}

\textbf{Reasoning.} At fixed $D$ and $E$, a larger $\beta$ compresses the same potential curve along $x$. Its slope at the turning point grows as $\beta$ and its curvature as $\beta^2$. Their product grows as $\beta^3$, and the sign stays negative.

\textbf{Calculation.} Going from 2 to 2.2 \AA$^{-1}$ gives a leading factor of 1.33. The full error is $-4.14$ fm, a factor of 1.33. Formula \eqref{eq:master} contains the same cube: $\omega^4$ supplies $\beta^4$, and the prefactor $1/\beta$ removes one power.

\subsubsection*{4. Raise the energy}

\textbf{Reasoning.} Going from 0.5 to 2 eV multiplies $E$ by four and doubles $q$. In a parabolic well, $f'$ is constant and $f$ is proportional to the amplitude, so the error would double. On the Morse wall the atoms also climb into a region of larger curvature. Both factors in $f'f$ rise, so the error should more than double and remain negative.

\textbf{Calculation.} With $q$ going from $1/3$ to $2/3$,
\begin{equation}
\frac{f_{\mathrm{new}}}{f_{\mathrm{old}}}=\frac{(2/3)(5/3)}{(1/3)(4/3)}=\frac52,\qquad
\frac{f'_{\mathrm{new}}}{f'_{\mathrm{old}}}=\frac{(5/3)(7/3)}{(4/3)(5/3)}=\frac74 .
\end{equation}
The product is $35/8$. The full error is $-13.5$ fm, a factor of 4.35.

To bring the leading error back to its old value, $h^4$ must shrink by $35/8$. This requires a step of 0.138 fs.

\subsubsection*{5. Go to the outer turning point}

\textbf{Reasoning.} At the outer end the acceleration points inward and is negative. At $E=0.5$ eV the whole orbit has $y>1/2$, where $f$ grows with $y$. The outer turning point has the smallest $y$, so $a$ has its minimum there. The recursion applies the strongest inward pull to the entire window and predicts too short a bond. The sign flips to $\tau>0$. The size should drop, since both the force and the curvature are smaller on this side.

\textbf{Calculation.} Setting $q=-1/3$ halves $|f|$ and reduces $|f'|$ to one tenth. The leading factor is $-1/20$. The full error is $0.157$ fm, a factor of $-0.0504$.

The sign flip depends on the energy. The factor $1+2q$ vanishes at $q=-1/2$, which means $E=D/4$, or 1.12 eV here. At that energy the outer turning point sits on the inflection point of the potential, where $f'=0$. What remains of \eqref{eq:six} is
\begin{equation}
\tau=\frac{(\omega h)^6}{3840\,\beta}+O(h^8)\qquad (E=D/4,\ \text{outer}).
\end{equation}
Above $D/4$ the atoms turn beyond the inflection point. The inward pull is then weaker at the turn than slightly before and after it, so for a sufficiently short step the central value is too weak and the predicted bond is too long. At 2 eV the full outer error is indeed negative, $-0.0781$ fm.

\subsubsection*{6. Look at the velocity one step after the turn}

\textbf{Reasoning.} At the turn itself, $x(h)=x(-h)$. The central difference gives zero, which is the true velocity, for any $h$. Just after the inner turn $v>0$ and $f'<0$, so $d^3x/dt^3=f'v<0$. The velocity curve bends downward, its average over the window lies below its central value, and the estimate is too small. Just before the turn $v$ and $\delta v$ both change sign, so the speed is again underestimated.

\textbf{Calculation.} At $t=h$ the third derivative is $h\,(d^4x/dt^4)_0+O(h^3)$, where the subscript marks the turning point. Equation \eqref{eq:vel} becomes
\begin{equation}
\delta v(h)\simeq\frac{h^3}{6}\left(\frac{d^4x}{dt^4}\right)_0=\frac{2\tau_0}{h},
\label{eq:dv}
\end{equation}
with $\tau_0$ the leading position error at the turn. This gives $-31.3$ m/s. The exact trajectory \eqref{eq:exact} gives $-30.2$ m/s, against a true velocity of 3.03 km/s. The estimate is therefore low by 1.0\%.

\subsubsection*{Summary}

The factors below multiply the position error of the starting point, $-3.11$ fm.

\begin{center}
\begin{tabular}{lcc}
\hline
Change & Leading factor & Full factor \\
\hline
Step doubled & $16$ & $15.8$ \\
H replaced by D & $0.250$ & $0.251$ \\
Steeper potential & $1.33$ & $1.33$ \\
Energy times four & $35/8$ & $4.35$ \\
Outer turning point & $-1/20$ & $-0.0504$ \\
\hline
\end{tabular}
\end{center}

For the sign, ask whether the acceleration has a maximum or a minimum in time at the centre of the window. For the size at a turning point, multiply the acceleration by its slope and by $h^4/12$. These numbers belong to the Morse model with the parameters stated in the question.